# Residual Stagnation and Rayleigh Quotients under a Non-Hermitian Defect: a program that tests the result

```python
"""
Result under test: a Davidson solver without restarts that assumes a symmetric
operator is given A = H + N, with H symmetric and N antisymmetric. Its residual
stalls near d = |N u| (u = ground vector of H), while its Rayleigh quotient theta
exceeds the ground eigenvalue lam1 of H by at most about d^2 / (lam2 - lam1).
The defect comes from restricting a potential with weights that are not the
transpose of the interpolation weights; s is the fraction of wrong weights.
The symmetric half of that defect shifts lam1 itself at first order in s.
mu = lowest eigenvalue of the nonsymmetric A. Hartree atomic units.
"""
import numpy as np
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
HALF_BOX = 12.0
SHIFT = 0.7
STEPS = 30


def well(x):
    return -1.0 / np.sqrt(x**2 + 1.0)


def build(h):
    """Grid, second difference, consistent operator and defect matrix."""
    n = int(round(2 * HALF_BOX / h)) - 1
    x = -HALF_BOX + h * np.arange(1, n + 1)
    x_fine = -HALF_BOX + 0.5 * h * np.arange(1, 2 * n + 2)
    second = (np.diag(-2.0 * np.ones(n)) + np.diag(np.ones(n - 1), 1)
              + np.diag(np.ones(n - 1), -1)) / h**2
    cubic = np.zeros((2 * n + 1, n))
    linear = np.zeros((2 * n + 1, n))
    for f in range(2 * n + 1):
        if f % 2 == 1:
            cubic[f, f // 2] = linear[f, f // 2] = 1.0
            continue
        for k, wc, wl in zip(range(f // 2 - 2, f // 2 + 2),
                             (-1 / 16, 9 / 16, 9 / 16, -1 / 16),
                             (0.0, 0.5, 0.5, 0.0)):
            if 0 <= k < n:
                cubic[f, k] = wc
                linear[f, k] = wl
    v_cubic = well(x_fine)[:, None] * cubic
    consistent = -0.5 * second + 0.5 * cubic.T @ v_cubic
    defect = 0.5 * (linear - cubic).T @ v_cubic
    return x, second, consistent, defect


def davidson(op, precond_inverse, start):
    """Lowest state; the projected matrix is symmetrised before it is solved."""
    basis = (start / np.linalg.norm(start))[:, None]
    history = []
    for step in range(STEPS):
        projected = basis.T @ op @ basis
        _, vecs = np.linalg.eigh(0.5 * (projected + projected.T))
        vec = basis @ vecs[:, 0]
        vec /= np.linalg.norm(vec)
        theta = vec @ op @ vec
        res = op @ vec - theta * vec
        history.append(np.linalg.norm(res))
        if step == STEPS - 1:
            break
        new = precond_inverse @ res
        for _ in range(3):
            new = new - basis @ (basis.T @ new)
            new /= np.linalg.norm(new)
        basis = np.column_stack([basis, new])
    return theta, vec, res, basis, np.array(history)


h = 0.2
x, second, H0, B = build(h)
n = len(x)
assert np.allclose(H0, H0.T, atol=1e-12)
lam0, vec0 = np.linalg.eigh(H0)
u0 = vec0[:, 0]
precond = np.linalg.inv(-0.5 * second + SHIFT * np.eye(n))
start = np.exp(-0.5 * (x - 0.5)**2)

print(f"grid spacing {h} bohr, half box {HALF_BOX} bohr, points {n}")
print(f"preconditioner shift {SHIFT} hartree, search vectors {STEPS}")
print(f"consistent operator: lam1 = {lam0[0]:.8f} hartree")
print(f"consistent operator: lam2 = {lam0[1]:.8f} hartree")

# Size of the antisymmetric defect from the Taylor expansion, two spacings
mismatch = []
for spacing in (h, h / 2):
    xs, D2, Hs, Bs = build(spacing)
    us = np.linalg.eigh(Hs)[1][:, 0]
    actual = 0.5 * (Bs - Bs.T) @ us
    estimate = spacing**2 / 32 * (D2 @ (well(xs) * us) - well(xs) * (D2 @ us))
    mismatch.append(np.linalg.norm(actual - estimate) / np.linalg.norm(actual))
    print(f"h = {spacing:.1f} bohr: |N u| = {np.linalg.norm(actual):.4e}, "
          f"estimate {np.linalg.norm(estimate):.4e} hartree, "
          f"relative vector mismatch {mismatch[-1]:.4f}")
assert mismatch[0] < 0.2 and mismatch[0] / mismatch[1] > 3.0

# Runs with decreasing defect
runs = {}
for s in (1.0, 0.3, 0.1):
    A = H0 + s * B
    H = 0.5 * (A + A.T)
    N = 0.5 * (A - A.T)
    lam, vecs = np.linalg.eigh(H)
    Nu = N @ vecs[:, 0]
    d = np.linalg.norm(Nu)
    gap = lam[1] - lam[0]
    eigenvalues = np.linalg.eigvals(A)
    lowest = eigenvalues[np.argmin(eigenvalues.real)]
    assert abs(lowest.imag) < 1e-12
    mu = lowest.real
    second_order = np.sum((vecs[:, 1:].T @ Nu)**2 / (lam[1:] - lam[0]))
    theta, vec, res, basis, hist = davidson(A, precond, start)
    runs[s] = hist
    inside = np.linalg.norm(basis.T @ res)
    g_norm = np.linalg.norm(H @ vec - theta * vec)
    error = theta - lam[0]
    shift = lam[0] - lam0[0]
    first_order = s * (u0 @ B @ u0)

    # part of the residual inside the search space is the projected defect
    assert np.linalg.norm(basis.T @ res - basis.T @ (N @ vec)) < 1e-11
    # stall near d, at the end and at no earlier step far below it
    assert 0.3 < hist[-1] / d < 2.0
    assert hist.min() > 0.1 * d
    # Rayleigh quotient: bounds, sandwich and second-order formula
    assert -1e-12 < error < g_norm**2 / (lam[1] - theta) + 1e-12
    assert theta < mu + 1e-10
    assert error < d**2 / gap + 1e-11
    assert error < 0.05 * hist[-1]
    assert abs(mu - lam[0] - second_order) < 0.02 * second_order
    # the symmetric half of the defect acts at first order
    assert abs(shift - first_order) < 0.05 * abs(first_order)

    print(f"--- wrong-weight fraction s = {s}")
    print(f"  d = |N u| = {d:.4e}, operator norm |N| = "
          f"{np.linalg.norm(N, 2):.4e} hartree")
    print(f"  final residual = {hist[-1]:.4e} hartree, ratio to d = "
          f"{hist[-1] / d:.4f}")
    print(f"  residual inside search space = {inside:.4e} hartree")
    print(f"  |g| = |(H - theta) x| = {g_norm:.4e} hartree")
    print(f"  theta - lam1(H) = {error:.2e} hartree")
    print(f"  d^2/gap = {d**2 / gap:.4e} hartree, gap = {gap:.5f} hartree")
    print(f"  mu - lam1(H) = {mu - lam[0]:.3e}, second-order sum = "
          f"{second_order:.3e} hartree")
    print(f"  lam1(H) - lam1(consistent) = {shift:.4e}, first order = "
          f"{first_order:.4e} hartree")
    if s == 1.0:
        print(f"  that shift = {shift * HARTREE_EV * 1000:.3f} meV; "
              f"d^2/gap = {d**2 / gap * HARTREE_EV * 1000:.5f} meV")

# Controls: consistent operator, and defective operator made symmetric
A = H0 + B
H = 0.5 * (A + A.T)
theta_c, _, res_c, basis_c, hist_c = davidson(H0, precond, start)
theta_s, _, res_s, basis_s, hist_s = davidson(H, precond, start)
assert hist_c[-1] < 1e-8 and hist_s[-1] < 1e-8
assert np.linalg.norm(basis_c.T @ res_c) < 1e-11
assert abs(theta_c - lam0[0]) < 1e-11
assert abs(theta_s - np.linalg.eigvalsh(H)[0]) < 1e-11
print("--- residual norms in hartree by number of search vectors")
print("  vectors  consistent   defect s=1   symmetrised s=1")
for k in (1, 2, 4, 6, 8, 10, 12, 16, 20, 30):
    print(f"  {k:5d}    {hist_c[k - 1]:.3e}    {runs[1.0][k - 1]:.3e}"
          f"    {hist_s[k - 1]:.3e}")
print(f"consistent run: residual inside search space = "
      f"{np.linalg.norm(basis_c.T @ res_c):.1e} hartree")
print(f"symmetrised run: theta - lam1(consistent) = "
      f"{theta_s - lam0[0]:.4e} hartree")
print("PASS")
```

It prints:

```
grid spacing 0.2 bohr, half box 12.0 bohr, points 119
preconditioner shift 0.7 hartree, search vectors 30
consistent operator: lam1 = -0.67009521 hartree
consistent operator: lam2 = -0.27523761 hartree
h = 0.2 bohr: |N u| = 6.5481e-04, estimate 6.7981e-04 hartree, relative vector mismatch 0.0504
h = 0.1 bohr: |N u| = 1.7145e-04, estimate 1.7311e-04 hartree, relative vector mismatch 0.0128
--- wrong-weight fraction s = 1.0
  d = |N u| = 6.5410e-04, operator norm |N| = 2.5117e-03 hartree
  final residual = 6.5375e-04 hartree, ratio to d = 0.9995
  residual inside search space = 6.5329e-04 hartree
  |g| = |(H - theta) x| = 9.9357e-06 hartree
  theta - lam1(H) = 1.16e-11 hartree
  d^2/gap = 1.0839e-06 hartree, gap = 0.39472 hartree
  mu - lam1(H) = 2.449e-07, second-order sum = 2.449e-07 hartree
  lam1(H) - lam1(consistent) = 6.1498e-04, first order = 6.1644e-04 hartree
  that shift = 16.735 meV; d^2/gap = 0.02950 meV
--- wrong-weight fraction s = 0.3
  d = |N u| = 1.9638e-04, operator norm |N| = 7.5351e-04 hartree
  final residual = 1.9622e-04 hartree, ratio to d = 0.9992
  residual inside search space = 1.9596e-04 hartree
  |g| = |(H - theta) x| = 3.1514e-06 hartree
  theta - lam1(H) = 1.53e-12 hartree
  d^2/gap = 9.7678e-08 hartree, gap = 0.39482 hartree
  mu - lam1(H) = 2.211e-08, second-order sum = 2.211e-08 hartree
  lam1(H) - lam1(consistent) = 1.8480e-04, first order = 1.8493e-04 hartree
--- wrong-weight fraction s = 0.1
  d = |N u| = 6.5474e-05, operator norm |N| = 2.5117e-04 hartree
  final residual = 6.5414e-05 hartree, ratio to d = 0.9991
  residual inside search space = 6.5326e-05 hartree
  |g| = |(H - theta) x| = 1.0988e-06 hartree
  theta - lam1(H) = 1.78e-13 hartree
  d^2/gap = 1.0857e-08 hartree, gap = 0.39484 hartree
  mu - lam1(H) = 2.458e-09, second-order sum = 2.458e-09 hartree
  lam1(H) - lam1(consistent) = 6.1629e-05, first order = 6.1644e-05 hartree
--- residual norms in hartree by number of search vectors
  vectors  consistent   defect s=1   symmetrised s=1
      1    2.889e-01    2.902e-01    2.900e-01
      2    6.707e-02    6.696e-02    6.710e-02
      4    2.829e-03    3.073e-03    2.876e-03
      6    3.231e-05    3.377e-04    3.254e-05
      8    1.705e-07    4.716e-04    1.747e-07
     10    6.641e-10    5.249e-04    6.882e-10
     12    2.392e-12    5.262e-04    2.325e-12
     16    5.906e-15    6.197e-04    6.305e-15
     20    7.506e-15    6.314e-04    5.219e-15
     30    5.994e-15    6.538e-04    3.406e-15
consistent run: residual inside search space = 5.1e-15 hartree
symmetrised run: theta - lam1(consistent) = 6.1498e-04 hartree
PASS
```
